# Picture change of r² in two-component relativistic theory: test program

```python
"""
Result under test (Hartree atomic units, c = 1/alpha):
the Dirac operator r^2, carried to the two-component picture, becomes
    r^2 + 3/(4c^2) + sigma.L/(2c^2) + O(c^-4),
a shift (1 - 2 kappa)/(4c^2) on a state of Dirac quantum number kappa.
Picture change = <r^2> of the Dirac orbital (large + small component)
minus <r^2> of the decoupled two-component orbital with the bare r^2.
The decoupling here is one-step (X2C); beyond order c^-2 the picture
change depends on the decoupling chosen.
P, Q: large and small radial functions; D = d/dr + kappa/r.
Small basis functions are D f/(2c) for each large basis function f.
"""
import numpy as np
import sympy as sp
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, block_diag

c = 1.0 / fine_structure
bohr_pm = physical_constants["Bohr radius"][0] * 1e12


def check_operator_identity():
    """Apply the 4x4 commutators to an arbitrary upper spinor."""
    x, y, z = xyz = sp.symbols("x y z", real=True)
    cs = sp.symbols("c", positive=True)
    pauli = [sp.Matrix([[0, 1], [1, 0]]),
             sp.Matrix([[0, -sp.I], [sp.I, 0]]),
             sp.Matrix([[1, 0], [0, -1]])]
    zero = sp.zeros(2)
    beta = sp.diag(1, 1, -1, -1)
    alpha = [sp.Matrix(sp.BlockMatrix([[zero, s], [s, zero]]))
             for s in pauli]
    rsq = x**2 + y**2 + z**2
    up = sp.Matrix([sp.Function("u")(*xyz), sp.Function("v")(*xyz)])
    psi = sp.Matrix([up[0], up[1], 0, 0])

    def gen(f):
        out = sp.zeros(4, 1)
        for a, q in zip(alpha, xyz):
            out += beta * a * (-sp.I) * f.diff(q) / (2 * cs)
        return out

    first = gen(rsq * psi) - rsq * gen(psi)
    assert all(sp.expand(t) == 0 for t in first[:2])
    double = (gen(gen(rsq * psi)) - 2 * gen(rsq * gen(psi))
              + rsq * gen(gen(psi))) / 2
    ang = [-sp.I * (y * up.diff(z) - z * up.diff(y)),
           -sp.I * (z * up.diff(x) - x * up.diff(z)),
           -sp.I * (x * up.diff(y) - y * up.diff(x))]
    sigma_l = sum((s * a for s, a in zip(pauli, ang)), sp.zeros(2, 1))
    claim = 3 * up / (4 * cs**2) + sigma_l / (2 * cs**2)
    for k in range(2):
        assert sp.expand(double[k] - claim[k]) == 0


def check_sigma_l():
    """Eigenvalues of sigma.L from explicit angular momentum matrices."""
    for l in (1, 2, 3):
        m = np.arange(l, -l - 1, -1)
        lz = np.diag(m).astype(complex)
        lp = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
        lx, ly = (lp + lp.T) / 2, (lp - lp.T) / 2j
        sx = np.array([[0, 1], [1, 0]])
        sy = np.array([[0, -1j], [1j, 0]])
        sz = np.diag([1, -1])
        mat = np.kron(sx, lx) + np.kron(sy, ly) + np.kron(sz, lz)
        vals = np.linalg.eigvalsh(mat)
        kappas = [l] * (2 * l) + [-l - 1] * (2 * l + 2)
        expected = [-(k + 1) for k in kappas]
        assert np.allclose(vals, expected, atol=1e-10)


# logarithmic radial grid; trapezoid weights in ln r
logr = np.linspace(np.log(1e-8), np.log(120.0), 1600)
r = np.exp(logr)
w = r * (logr[1] - logr[0])


class Basis:
    """Slater functions r^(l+1) exp(-zeta r) for one kappa."""

    def __init__(self, kappa, zetas):
        l = kappa if kappa > 0 else -kappa - 1
        ex = np.exp(-np.outer(zetas, r))
        f = r**(l + 1) * ex
        d = ((l + 1 + kappa) * r**l
             - zetas[:, None] * r**(l + 1)) * ex
        norm = np.sqrt((f**2 * w).sum(axis=1))[:, None]
        self.f, self.d, self.n = f / norm, d / norm, len(zetas)
        self.s = (self.f * w) @ self.f.T
        self.t = 0.5 * (self.d * w) @ self.d.T


def solve_dirac(b, v):
    """Positive-energy solutions: energies, large and small coefficients."""
    vl = (b.f * (w * v)) @ b.f.T
    vs = (b.d * (w * v)) @ b.d.T
    h = np.block([[vl, b.t], [b.t, vs / (4 * c**2) - b.t]])
    e, co = eigh(h, block_diag(b.s, b.t / (2 * c**2)))
    return e[b.n:], co[:b.n, b.n:], co[b.n:, b.n:]


def radii(b, v):
    """<r^2> from Dirac orbitals and from decoupled orbitals, bare r^2."""
    _, a, bs = solve_dirac(b, v)
    large, small = a.T @ b.f, bs.T @ b.d / (2 * c)
    full = ((large**2 + small**2) * w * r**2).sum(axis=1)
    xmat = np.linalg.solve(a.T, bs.T).T
    metric = b.s + xmat.T @ b.t @ xmat / (2 * c**2)
    ev, u = np.linalg.eigh(b.s)
    s_half = (u * np.sqrt(ev)) @ u.T
    s_inv = (u / np.sqrt(ev)) @ u.T
    m = s_inv @ metric @ s_inv
    ev, u = np.linalg.eigh((m + m.T) / 2)
    m_half = (u * np.sqrt(ev)) @ u.T
    phi = (s_inv @ m_half @ s_half @ a).T @ b.f
    bare = (phi**2 * w * r**2).sum(axis=1)
    return full, bare


def shift(kappa):
    return (1 - 2 * kappa) / (4 * c**2)


def exact_rsq(Z, kappa):
    """Closed-form Dirac <r^2> of the nodeless state, kappa < 0."""
    gam = np.sqrt(kappa**2 - (Z / c)**2)
    return (2 * gam + 1) * (2 * gam + 2) / (4 * (Z / abs(kappa))**2)


check_operator_identity()
check_sigma_l()
print(f"speed of light c = {c:.4f} a.u.")
print(f"s-state shift 3/(4c^2) = {shift(-1):.4e} a0^2"
      f" = {shift(-1) * bohr_pm**2:.4f} pm^2")

# hydrogenic ions: the exponent ladder contains the decay constant Z/n
ladder = 1.6**np.arange(-5.0, 16.0)
off_ladder = 0.2 * 1.6**np.arange(22)
err_off = radii(Basis(-1, 10 * off_ladder), -10 / r)[0][0]
err_on = radii(Basis(-1, 10 * ladder), -10 / r)[0][0]
print("Basis error of 1s <r^2>, Z=10 (relative): ladder without Z "
      f"{err_off / exact_rsq(10, -1) - 1:.1e}, "
      f"with Z {err_on / exact_rsq(10, -1) - 1:.1e}")
print("Hydrogenic Z=10: numerical picture change, derived shift (a0^2)")
for kappa, n, name in ((-1, 1, "1s1/2"), (1, 2, "2p1/2"),
                       (-2, 2, "2p3/2")):
    full, bare = radii(Basis(kappa, 10 / n * ladder), -10 / r)
    pc = full[0] - bare[0]
    print(f"  {name}: {pc:.4e}, {shift(kappa):.4e}")
    # allowance for the neglected next order, a few times (Z/c)^2
    assert abs(pc / shift(kappa) - 1) < 0.04
    if kappa < 0:
        assert abs(full[0] / exact_rsq(10, kappa) - 1) < 1e-6

print("Hydrogenic 1s: Dirac <r^2>, bare <r^2> (a0^2), picture change/")
print("  Dirac <r^2> (%), Z^2/(4c^2) (%), numerical/derived shift")
deviations = []
for Z in (10, 20, 40, 80):
    full, bare = radii(Basis(-1, Z * ladder), -Z / r)
    assert abs(full[0] / exact_rsq(Z, -1) - 1) < 1e-4
    pc = full[0] - bare[0]
    deviations.append(1 - pc / shift(-1))
    print(f"  Z={Z}: {full[0]:.5e}, {bare[0]:.5e}, "
          f"{100 * pc / full[0]:.3f}, {25 * Z**2 / c**2:.3f}, "
          f"{pc / shift(-1):.4f}")
# higher orders reduce the shift, and more so for larger Z
assert deviations[0] > 0 and np.all(np.diff(deviations) > 0)

# mercury atom: closed shells, local exchange, point nucleus
# The sparse exponent ladder limits some inner s shells, 4s most of all:
# its <r^2> comes out about 5 % and its picture change about a third too
# large (converged: 0.1802 and 3.97e-05 a0^2, close to the derived shift).
Z_hg = 80
shells = {-1: 6, 1: 4, -2: 4, 2: 3, -3: 3, 3: 1, -4: 1}
zetas_hg = 0.15 * 1.6**np.arange(25)
bases = {k: Basis(k, zetas_hg) for k in shells}


def scf(relativistic):
    """Self-consistent potential, orbital energies and <r^2> by kappa."""
    xs = r * Z_hg**(1 / 3) / 0.885
    v = -(1 + (Z_hg - 1) / (1 + 0.6 * xs)**2) / r
    old = None
    for _ in range(300):
        dens, energies, rsq = np.zeros_like(r), {}, {}
        for k, count in shells.items():
            b = bases[k]
            if relativistic:
                e, a, bs = solve_dirac(b, v)
                small = bs[:, :count].T @ b.d / (2 * c)
            else:
                e, a = eigh(b.t + (b.f * (w * v)) @ b.f.T, b.s)
                small = 0.0
            orb = (a[:, :count].T @ b.f)**2 + small**2
            dens += 2 * abs(k) * orb.sum(axis=0)
            energies[k] = e[:count]
            rsq[k] = (orb * w * r**2).sum(axis=1)
        new = np.concatenate(list(energies.values()))
        # absolute for shallow levels, relative for deep ones
        limit = 1e-6 * np.maximum(1.0, np.abs(new))
        if old is not None and np.all(np.abs(new - old) < limit):
            assert abs((dens * w).sum() - Z_hg) < 1e-6
            return v, energies, rsq
        old = new
        inner = cumulative_trapezoid(dens * r, logr, initial=0)
        outer = cumulative_trapezoid(dens, logr, initial=0)
        hartree = inner / r + outer[-1] - outer
        rho = dens / (4 * np.pi * r**2)
        v_new = -Z_hg / r + hartree - (3 * rho / np.pi)**(1 / 3)
        v = 0.7 * v + 0.3 * v_new
    raise AssertionError("self-consistency not reached")


v_hg, e_hg, _ = scf(True)
_, e_nr, rsq_nr = scf(False)
results = {k: radii(bases[k], v_hg) for k in shells}
print("Mercury atom, Dirac-Kohn-Sham, local exchange only:")
print("  shell: Dirac <r^2>, bare <r^2>, difference, derived shift")
print("  (all a0^2), difference/Dirac <r^2> (%)")
table = [("1s1/2", -1, 0), ("2s1/2", -1, 1), ("2p1/2", 1, 0),
         ("2p3/2", -2, 0), ("3s1/2", -1, 2), ("4s1/2", -1, 3),
         ("5s1/2", -1, 4), ("5d3/2", 2, 2), ("5d5/2", -3, 2),
         ("6s1/2", -1, 5)]
relative, ratio = {}, {}
for name, k, i in table:
    full, bare = results[k][0][i], results[k][1][i]
    pc = full - bare
    relative[name], ratio[name] = pc / full, pc / shift(k)
    print(f"  {name}: {full:.7g}, {bare:.7g}, {pc:.3e}, "
          f"{shift(k):.3e}, {100 * pc / full:.2e}")

full_6s, nr_6s = results[-1][0][5], rsq_nr[-1][5]
dense = radii(Basis(-1, 0.15 * 1.5**np.arange(29)), v_hg)
dense_pc = dense[0][5] - dense[1][5]
print(f"6s in a denser basis, same potential: <r^2> = {dense[0][5]:.5f}"
      f" a0^2, picture change = {dense_pc:.3e} a0^2")
print(f"6s energy: Dirac {e_hg[-1][5]:.4f}, "
      f"nonrelativistic {e_nr[-1][5]:.4f} hartree")
print(f"6s nonrelativistic <r^2> = {nr_6s:.4f} a0^2")
print(f"6s relativistic change of <r^2> = {full_6s - nr_6s:.4f} a0^2"
      f" = {100 * (full_6s / nr_6s - 1):.2f} %")
print(f"6s rms radius (Dirac) = {np.sqrt(full_6s):.4f} a0")
print(f"1s rms radius (Dirac) = {np.sqrt(results[-1][0][0]):.5f} a0")
print(f"1s rms radius error from bare r^2 = "
      f"{100 * (np.sqrt(results[-1][1][0] / results[-1][0][0]) - 1):.2f} %")

# the 6s numbers do not hinge on the basis
assert abs(dense[0][5] / full_6s - 1) < 1e-3
assert abs(dense_pc / shift(-1) - ratio["6s1/2"]) < 0.02
# valence: constant shift recovered, and negligible beside <r^2>
assert abs(ratio["6s1/2"] - 1) < 0.05
assert abs(ratio["5d5/2"] - 1) < 0.05
assert abs(relative["6s1/2"]) < 1e-5
# innermost shell: several per cent; L shell: about one per cent or less
assert relative["1s1/2"] > 0.05
assert all(abs(relative[s]) < 0.02 for s in ("2s1/2", "2p1/2", "2p3/2"))
# the orbital's own relativistic change dwarfs picture change for 6s
assert abs(full_6s - nr_6s) > 1000 * abs(relative["6s1/2"] * full_6s)
print("OK")
```

Running it gives:

```
speed of light c = 137.0360 a.u.
s-state shift 3/(4c^2) = 3.9939e-05 a0^2 = 0.1118 pm^2
Basis error of 1s <r^2>, Z=10 (relative): ladder without Z 2.1e-04, with Z -6.4e-08
Hydrogenic Z=10: numerical picture change, derived shift (a0^2)
  1s1/2: 3.9763e-05, 3.9939e-05
  2p1/2: -1.3306e-05, -1.3313e-05
  2p3/2: 6.6491e-05, 6.6564e-05
Hydrogenic 1s: Dirac <r^2>, bare <r^2> (a0^2), picture change/
  Dirac <r^2> (%), Z^2/(4c^2) (%), numerical/derived shift
  Z=10: 2.99068e-02, 2.98670e-02, 0.133, 0.133, 0.9956
  Z=20: 7.40659e-03, 7.36734e-03, 0.530, 0.533, 0.9829
  Z=40: 1.78092e-03, 1.74351e-03, 2.100, 2.130, 0.9366
  Z=80: 3.71415e-04, 3.40152e-04, 8.417, 8.520, 0.7828
Mercury atom, Dirac-Kohn-Sham, local exchange only:
  shell: Dirac <r^2>, bare <r^2>, difference, derived shift
  (all a0^2), difference/Dirac <r^2> (%)
  1s1/2: 0.0003811629, 0.0003497045, 3.146e-05, 3.994e-05, 8.25e+00
  2s1/2: 0.005823425, 0.005784762, 3.866e-05, 3.994e-05, 6.64e-01
  2p1/2: 0.00405767, 0.004069973, -1.230e-05, -1.331e-05, -3.03e-01
  2p3/2: 0.005258707, 0.005195638, 6.307e-05, 6.656e-05, 1.20e+00
  3s1/2: 0.03748211, 0.03744131, 4.080e-05, 3.994e-05, 1.09e-01
  4s1/2: 0.1887233, 0.1886706, 5.269e-05, 3.994e-05, 2.79e-02
  5s1/2: 0.9121133, 0.9120736, 3.973e-05, 3.994e-05, 4.36e-03
  5d3/2: 2.573413, 2.573452, -3.992e-05, -3.994e-05, -1.55e-03
  5d5/2: 2.860592, 2.860499, 9.312e-05, 9.319e-05, 3.26e-03
  6s1/2: 8.574639, 8.5746, 3.965e-05, 3.994e-05, 4.62e-04
6s in a denser basis, same potential: <r^2> = 8.57133 a0^2, picture change = 3.995e-05 a0^2
6s energy: Dirac -0.2221, nonrelativistic -0.1686 hartree
6s nonrelativistic <r^2> = 11.4448 a0^2
6s relativistic change of <r^2> = -2.8702 a0^2 = -25.08 %
6s rms radius (Dirac) = 2.9282 a0
1s rms radius (Dirac) = 0.01952 a0
1s rms radius error from bare r^2 = -4.22 %
OK
```
